# Why fast flow barely stirs the bottom of a deep trench: a program that tests the result

```python
"""Eddies in a deep trench with parallel no-slip walls, driven from its mouth.

Result under test: the slow flow far below the mouth is a row of eddies with
  spacing = pi*a/q   and   intensity ratio = exp(pi*p/q)  (about 358),
where k = p + i q (in units of 1/a) is the root of sin(2k) + 2k = 0 with the
least positive real part, and a is HALF the trench width.
psi: stream function, u = d(psi)/dy across the trench, s: depth below mouth.
Numerical flows use a = 1; the open trench also uses outer shear rate = 1.
"""
import numpy as np
import sympy as sp
import mpmath as mp
import scipy.sparse as sparse
from scipy.sparse.linalg import spsolve
from scipy.linalg import null_space, eigvals, eigh_tridiagonal
from scipy.constants import g as gravity

ORDERING = "MMD_AT_PLUS_A"


def chebyshev(order):
    """Chebyshev points on [-1, 1] and the differentiation matrix."""
    x = np.cos(np.pi * np.arange(order + 1) / order)
    c = np.ones(order + 1)
    c[0] = c[-1] = 2.0
    c *= (-1.0) ** np.arange(order + 1)
    difference = x[:, None] - x[None, :]
    d = np.outer(c, 1 / c) / (difference + np.eye(order + 1))
    return x, d - np.diag(d.sum(axis=1))


def wall_modes(slip, order=26):
    """All decay rates k, both parities, from (D^2 + k^2)^2 f = 0 with
    f = 0 and Navier slip (slip length in units of a) at both walls."""
    _, d = chebyshev(order)
    d2 = d @ d
    d4 = d2 @ d2
    unit = np.eye(order + 1)
    walls = np.array([unit[0], unit[-1],
                      d[0] + slip * d2[0], d[-1] - slip * d2[-1]])
    basis = null_space(walls)
    inner = slice(2, order - 1)
    mass = basis[inner]
    stiff = np.linalg.solve(mass, (d4 @ basis)[inner])
    middle = np.linalg.solve(mass, 2 * (d2 @ basis)[inner])
    m = len(mass)
    companion = np.block([[np.zeros((m, m)), np.eye(m)], [-stiff, -middle]])
    k = np.sqrt(eigvals(companion).astype(complex))
    k = k[k.imag >= 0]
    return k[np.argsort(k.real)]


def open_trench(n, depth, span, height):
    """Slow shear flow over an open trench, n cells per half-width.
    Returns psi on the centreline from the mouth down to the floor."""
    h = 1.0 / n
    i, j = np.meshgrid(np.arange(span * n + 1),
                       np.arange(-depth * n, height * n + 1), indexing="ij")
    fluid = ((i < span * n) & (j < height * n) & (j > -depth * n)
             & ((j > 0) | (i < n)))
    number = -np.ones(i.shape, dtype=int)
    number[fluid] = np.arange(fluid.sum())
    known = np.where(j > 0, (j * h) ** 2 / 2, 0.0)
    ci, cj = np.nonzero(fluid)
    row = np.arange(len(ci))
    top = (depth + height) * n
    stencil = [(0, 0, 20.0)]
    stencil += [(di, dj, -8.0) for di, dj in ((1, 0), (-1, 0), (0, 1), (0, -1))]
    stencil += [(di, dj, 2.0) for di in (1, -1) for dj in (1, -1)]
    stencil += [(di, dj, 1.0) for di, dj in ((2, 0), (-2, 0), (0, 2), (0, -2))]
    rows, cols, vals = [], [], []
    rhs = np.zeros(len(ci))
    for di, dj, weight in stencil:
        ti, tj = np.abs(ci + di), cj + dj
        if max(abs(di), abs(dj)) == 2:
            # beyond a wall the value follows from the wall's normal slope
            ni, nj = np.abs(ci + di // 2), cj + dj // 2
            mirror = ~fluid[ni, nj]
            ti, tj = np.where(mirror, ci, ti), np.where(mirror, cj, tj)
            rhs[mirror & (nj == top)] -= weight * 2 * h * height
        col = number[ti, tj]
        inside = col >= 0
        rows.append(row[inside])
        cols.append(col[inside])
        vals.append(np.full(inside.sum(), weight))
        rhs[~inside] -= weight * known[ti, tj][~inside]
    matrix = sparse.csc_matrix((np.concatenate(vals),
                                (np.concatenate(rows), np.concatenate(cols))))
    psi = known.copy()
    psi[fluid] = spsolve(matrix, rhs, permc_spec=ORDERING)
    return psi[0, depth * n::-1]


def cavity(n, depth, reynolds, side_no_slip=True):
    """Steady Navier-Stokes flow in a deep cavity under a lid of speed 1.
    reynolds = lid speed * half-width / kinematic viscosity."""
    h = 1.0 / n
    mx, my = 2 * n - 1, depth * n - 1

    def line(m, no_slip):
        second = sparse.diags([1.0, -2.0, 1.0], [0, 1, 2], shape=(m, m + 2))
        keep = sparse.diags([1.0], [1], shape=(m, m + 2))
        slope = sparse.diags([-1.0, 1.0], [0, 2], shape=(m, m + 2))
        wall = sparse.coo_matrix(([2.0 * no_slip] * 2,
                                  ([0, m + 1], [0, m - 1])), shape=(m + 2, m))
        return second, keep, slope, keep.T @ second @ keep.T + wall

    tx, rx, cx, sx = line(mx, side_no_slip)
    ty, ry, cy, sy = line(my, True)
    curl = (sparse.kron(sx, ry.T) + sparse.kron(rx.T, sy)) / h**2
    lid = np.zeros((mx + 2, my + 2))
    lid[1:-1, -1] = 2 / h
    lid = lid.ravel()
    laplace = (sparse.kron(tx, ry) + sparse.kron(rx, ty)) / h**2
    ddx = sparse.kron(cx, ry) / (2 * h)
    ddy = sparse.kron(rx, cy) / (2 * h)
    embed = sparse.kron(rx.T, ry.T)
    psi = np.zeros(mx * my)
    change = 1.0
    for _ in range(40):
        full = embed @ psi
        carry = sparse.diags(ddy @ full) @ ddx - sparse.diags(ddx @ full) @ ddy
        operator = laplace - reynolds * carry
        new = spsolve((operator @ curl).tocsc(), -(operator @ lid),
                      permc_spec=ORDERING)
        change = np.max(np.abs(new - psi)) / np.max(np.abs(new))
        psi = new
        if reynolds == 0 or change < 1e-7:
            break
    assert reynolds == 0 or change < 1e-5
    centre = psi.reshape(mx, my)[n - 1, ::-1]
    return np.concatenate([[0.0], centre, [0.0]])


def lobes(values, h):
    """Depth and size of the interior extremum between sign changes."""
    edges = np.flatnonzero(values[:-1] * values[1:] < 0) + 1
    found = []
    for part in np.split(np.arange(len(values)), edges):
        i = part[np.argmax(np.abs(values[part]))]
        if 0 < i < len(values) - 1:
            left, mid, right = values[i - 1:i + 2]
            shift = (left - right) / (2 * (left - 2 * mid + right))
            found.append(((i + shift) * h,
                          abs(mid - (left - right) * shift / 4)))
    return np.array(found)


# ---- the mode and its wall condition, by symbolic algebra
x, s, k = sp.symbols("x s k")
shape = sp.sin(k) * sp.cos(k * x) - x * sp.cos(k) * sp.sin(k * x)
mode = shape * sp.exp(-k * s)
lap = sp.diff(mode, x, 2) + sp.diff(mode, s, 2)
assert sp.simplify(sp.diff(lap, x, 2) + sp.diff(lap, s, 2)) == 0
assert sp.simplify(shape.subs(x, 1)) == 0
assert sp.simplify(sp.diff(shape, x).subs(x, 1) + k + sp.sin(2 * k) / 2) == 0

# ---- decay rates from the characteristic equations and from the eigenproblem
k_even = complex(mp.findroot(lambda z: mp.sin(2 * z) + 2 * z, 2.1 + 1.1j))
k_odd = complex(mp.findroot(lambda z: mp.sin(2 * z) - 2 * z, 3.7 + 1.4j))
modes = wall_modes(0.0)
assert abs(modes[0] - k_even) < 1e-5
assert abs(modes[1] - k_odd) < 1e-4
p, q = k_even.real, k_even.imag
spacing = np.pi / q
ratio = np.exp(np.pi * p / q)

_, d = chebyshev(26)
along_rate = np.sqrt(np.min(eigvals(-(d @ d)[1:-1, 1:-1]).real))
assert abs(along_rate - np.pi / 2) < 1e-7
along_ratio = np.exp(np.pi / 2 * spacing)

# ---- open trench under shear flow: two grids and a larger outer box
DEPTH = 12
coarse_psi = open_trench(16, DEPTH, 5, 4)
fine_psi = open_trench(32, DEPTH, 5, 4)
wide_psi = open_trench(16, DEPTH, 8, 7)
coarse, fine, wide = (lobes(coarse_psi, 1 / 16), lobes(fine_psi, 1 / 32),
                      lobes(wide_psi, 1 / 16))
assert min(len(coarse), len(fine), len(wide)) >= 4
log_coarse = np.log(coarse[:3, 1] / coarse[1:4, 1])
log_fine = np.log(fine[:3, 1] / fine[1:4, 1])
flow_ratio = np.exp((4 * log_fine - log_coarse) / 3)
flow_gap = (4 * np.diff(fine[:4, 0]) - np.diff(coarse[:4, 0])) / 3
assert abs(flow_ratio[1] / ratio - 1) < 0.01
assert abs(flow_ratio[2] / ratio - 1) < 0.03   # floor and rounding are nearer
assert abs(flow_gap[1] / spacing - 1) < 0.01
grid_change = abs(coarse[0, 1] / fine[0, 1] - 1)
box_change = abs(wide[0, 1] / coarse[0, 1] - 1)
assert grid_change < 0.10 and box_change < 0.05  # sharp lips converge slowly

# ---- other driving, inertia, and stress-free side walls
still = lobes(cavity(16, 11, 0.0), 1 / 16)
slow = lobes(cavity(16, 11, 5.0), 1 / 16)
fast = lobes(cavity(16, 11, 50.0), 1 / 16)
free = lobes(cavity(16, 11, 0.0, side_no_slip=False), 1 / 16)
lid_ratio = still[1, 1] / still[2, 1]
fast_ratio = fast[1, 1] / fast[2, 1]
assert abs(lid_ratio / (coarse[1, 1] / coarse[2, 1]) - 1) < 0.01
assert abs(fast_ratio / lid_ratio - 1) < 0.03
gain = 10 * fast[2, 1] / slow[2, 1]
assert gain < ratio
assert len(free) == 1 and len(still) >= 3

# ---- worked example: water rinse of an etched silicon trench (rough values)
width, depth = 5e-6, 30e-6            # m
shear = 1e4                           # 1/s
viscosity = 0.9e-6                    # m^2/s, water near room temperature
diffusivity = 1e-9                    # m^2/s, small solute in water
slip_length = 10e-9                   # m, generous for a wetted wall
density_contrast = 0.01
along_share = 0.10                    # along-trench part of the shear
half = width / 2
assert abs(depth / half - DEPTH) < 1e-9
unit_speed = shear * half
u = -np.gradient(fine_psi, 1 / 32, edge_order=2)
returns = lobes(u, 1 / 32)
assert len(returns) >= 3
mouth_speed = u[0] * unit_speed
crossing = np.flatnonzero(fine_psi[:-1] * fine_psi[1:] < 0)
borders = (crossing + fine_psi[crossing]
           / (fine_psi[crossing] - fine_psi[crossing + 1])) / 32

cells = 300
diagonal = np.full(cells, 2.0)
diagonal[0], diagonal[-1] = 3.0, 1.0  # clean mouth, sealed floor
lowest = eigh_tridiagonal(diagonal, -np.ones(cells - 1), select="i",
                          select_range=(0, 0))[0][0]
numeric_time = (depth / cells) ** 2 / (lowest * diffusivity)
rinse_time = 4 * depth**2 / (np.pi**2 * diffusivity)
assert abs(numeric_time / rinse_time - 1) < 1e-3

b = slip_length / half
k_slip = complex(mp.findroot(
    lambda z: z + mp.sin(z) * mp.cos(z) + 2 * b * z * mp.cos(z) ** 2, k_even))
assert abs(wall_modes(b)[0] - k_slip) < 1e-5
slip_ratio = np.exp(np.pi * k_slip.real / k_slip.imag)
buoyant = gravity * density_contrast * half**2 / viscosity
deep = returns[2]
along_speed = along_share * unit_speed * np.exp(-np.pi / 2 * deep[0])

print(f"Leading even mode: p = {p:.5f}, q = {q:.5f} (k times half-width)")
print(f"Leading odd mode: {k_odd.real:.5f} + {k_odd.imag:.5f} i")
print(f"Eddy spacing: {spacing:.4f} half-widths = {spacing/2:.4f} widths")
print(f"Intensity ratio exp(pi p/q): {ratio:.2f}")
print("Open trench, extrapolated from two grids:")
for m in range(3):
    print(f"  eddy {m+1} to {m+2}: ratio {flow_ratio[m]:.1f},"
          f" spacing {flow_gap[m]:.3f} half-widths")
print(f"First-eddy strength, change with grid: {100*grid_change:.1f} %")
print(f"First-eddy strength, change with outer box: {100*box_change:.1f} %")
print("Lid-driven cavity, depth 11 half-widths, coarser grid:")
print(f"  ratio of eddies 2 and 3, no inertia: {lid_ratio:.1f}")
print(f"  the same at Reynolds number 50: {fast_ratio:.1f}")
print(f"  eddy 3 gain for lid 10x faster (Re 5 to 50): {gain:.2f}")
print(f"  centreline eddies, no-slip walls: {len(still)}")
print(f"  centreline eddies, stress-free side walls: {len(free)}")
print(f"Example: width {width*1e6:.1f} um, depth {depth*1e6:.1f} um,"
      f" shear rate {shear:.0f} 1/s")
print(f"Kinematic viscosity {viscosity*1e6:.2f} mm2/s,"
      f" diffusivity {diffusivity*1e12:.0f} um2/s")
print(f"Eddy spacing: {spacing*half*1e6:.2f} um")
print(f"Speed scale shear*half-width: {unit_speed*1e6:.0f} um/s")
print(f"Speed at mouth centre: {mouth_speed*1e6:.0f} um/s,"
      f" Peclet {mouth_speed*width/diffusivity:.1f}")
print("Centreline extrema of psi (um): "
      + ", ".join(f"{v*half*1e6:.2f}" for v in fine[:, 0]))
print("Centreline zeros of psi (um): "
      + ", ".join(f"{v*half*1e6:.2f}" for v in borders))
print("Peaks of cross-trench speed below the mouth flow:")
for where, size in returns[:4]:
    speed = size * unit_speed
    print(f"  depth {where*half*1e6:.2f} um: {speed*1e6:.2e} um/s,"
          f" Peclet {speed*width/diffusivity:.1e}")
print(f"Diffusive decay time, mouth held clean: {rinse_time:.3f} s")
print(f"Reynolds number shear*a^2/viscosity: {shear*half**2/viscosity:.3f}")
print(f"Viscous time a^2/viscosity: {half**2/viscosity*1e6:.2f} us")
print(f"Ratio with wall slip length {slip_length*1e9:.0f} nm: {slip_ratio:.1f}")
print(f"Buoyant speed scale, {100*density_contrast:.0f} % density contrast:"
      f" {buoyant*1e6:.2f} um/s")
print(f"Along-trench flow: fall per eddy spacing {along_ratio:.1f}")
print(f"Along-trench speed scale, {100*along_share:.0f} % of shear, at"
      f" {deep[0]*half*1e6:.2f} um: {along_speed*1e6:.2e} um/s")
print("OK")
```

Printed output:

```
Leading even mode: p = 2.10620, q = 1.12536 (k times half-width)
Leading odd mode: 3.74884 + 1.38434 i
Eddy spacing: 2.7916 half-widths = 1.3958 widths
Intensity ratio exp(pi p/q): 357.70
Open trench, extrapolated from two grids:
  eddy 1 to 2: ratio 352.8, spacing 2.788 half-widths
  eddy 2 to 3: ratio 357.7, spacing 2.791 half-widths
  eddy 3 to 4: ratio 357.7, spacing 2.792 half-widths
First-eddy strength, change with grid: 0.4 %
First-eddy strength, change with outer box: 0.9 %
Lid-driven cavity, depth 11 half-widths, coarser grid:
  ratio of eddies 2 and 3, no inertia: 358.8
  the same at Reynolds number 50: 359.4
  eddy 3 gain for lid 10x faster (Re 5 to 50): 25.95
  centreline eddies, no-slip walls: 4
  centreline eddies, stress-free side walls: 1
Example: width 5.0 um, depth 30.0 um, shear rate 10000 1/s
Kinematic viscosity 0.90 mm2/s, diffusivity 1000 um2/s
Eddy spacing: 6.98 um
Speed scale shear*half-width: 25000 um/s
Speed at mouth centre: 4493 um/s, Peclet 22.5
Centreline extrema of psi (um): 1.47, 8.44, 15.43, 22.41, 29.15
Centreline zeros of psi (um): 0.33, 7.35, 14.34, 21.32, 28.73
Peaks of cross-trench speed below the mouth flow:
  depth 2.58 um: 5.05e+02 um/s, Peclet 2.5e+00
  depth 9.54 um: 1.43e+00 um/s, Peclet 7.2e-03
  depth 16.52 um: 4.00e-03 um/s, Peclet 2.0e-05
  depth 23.50 um: 1.12e-05 um/s, Peclet 5.6e-08
Diffusive decay time, mouth held clean: 0.365 s
Reynolds number shear*a^2/viscosity: 0.069
Viscous time a^2/viscosity: 6.94 us
Ratio with wall slip length 10 nm: 357.9
Buoyant speed scale, 1 % density contrast: 0.68 um/s
Along-trench flow: fall per eddy spacing 80.2
Along-trench speed scale, 10 % of shear, at 16.52 um: 7.77e-02 um/s
OK
```
